# Rim displacement of a silicon wafer warmed by 0.1 K: verification in Python

```python
"""Free thermal expansion of a silicon wafer.

Result under test: a free wafer of radius R, warmed uniformly by dT, moves its
rim outward by u = alpha*R*dT relative to its centre (about 39 nm for
R = 150 mm, dT = 0.1 K).
alpha: linear expansion coefficient; slope: its change per kelvin;
h: thickness; c11, c12, c44: cubic elastic constants; Q: plane-stress
stiffness of a (001) plate with axes along <100>; M: biaxial modulus;
tau: limiting friction traction of a rigid chuck at fixed temperature.
Internal units are SI. Material data are rough room-temperature values.
"""
import numpy as np
from scipy.linalg import null_space

R, h, dT = 0.150, 775e-6, 0.1
alpha, alpha_error, slope = 2.6e-6, 0.05e-6, 1.0e-8
c11, c12, c44 = 166e9, 64e9, 80e9
gradient = 0.02              # temperature difference, centre to rim, in K
pressure, friction = 80e3, 0.2
field_width = 26e-3
nm = 1e-9
u_rim = alpha * R * dT

# Symmetric tensors left unchanged by two rotations of the cubic crystal
twofold_z = np.diag([-1.0, -1.0, 1.0])
threefold_111 = np.array([[0., 0., 1.], [1., 0., 0.], [0., 1., 0.]])
constraints = [np.kron(g, g) - np.eye(9) for g in (twofold_z, threefold_111)]
swap = np.zeros((9, 9))
for i in range(3):
    for j in range(3):
        swap[3 * i + j, 3 * j + i] = 1.0
constraints.append(swap - np.eye(9))
invariant = null_space(np.vstack(constraints))
assert invariant.shape[1] == 1
tensor = invariant[:, 0].reshape(3, 3)
assert np.allclose(tensor, tensor[0, 0] * np.eye(3), atol=1e-12)

# Energy minimisation for a free anisotropic disc, polynomial displacements
Q11, Q12 = c11 - c12**2 / c11, c12 - c12**2 / c11
Q = np.array([[Q11, Q12, 0.], [Q12, Q11, 0.], [0., 0., c44]])
M = Q11 + Q12
powers = [(i, n - i) for n in range(1, 5) for i in range(n + 1)]
nodes, weights = np.polynomial.legendre.leggauss(8)
radii, radial_weights = (nodes + 1) / 2, weights / 2
angles = np.arange(24) * 2 * np.pi / 24
rr, aa = np.meshgrid(radii, angles, indexing="ij")
X, Y = (rr * np.cos(aa)).ravel(), (rr * np.sin(aa)).ravel()
W = (radial_weights[:, None] * rr).ravel()


def free_disc(temperature):
    """Return displacement function (m) and largest stress (Pa)."""
    n = len(powers)
    strain = np.zeros((len(X), 3, 2 * n))
    for k, (i, j) in enumerate(powers):
        dx = i * X**max(i - 1, 0) * Y**j
        dy = j * X**i * Y**max(j - 1, 0)
        strain[:, 0, k], strain[:, 2, k] = dx, dy
        strain[:, 1, n + k], strain[:, 2, n + k] = dy, dx
    thermal = np.zeros((len(X), 3))
    thermal[:, 0] = thermal[:, 1] = alpha * temperature(X, Y)
    root = np.linalg.cholesky(Q / M).T
    A = np.einsum("ab,pbk->pak", root, strain) * np.sqrt(W)[:, None, None]
    b = (thermal @ root.T) * np.sqrt(W)[:, None]
    coef = np.linalg.lstsq(A.reshape(-1, 2 * n), b.ravel(), rcond=1e-11)[0]
    stress = (strain @ coef - thermal) @ Q
    turn = (coef[n + powers.index((1, 0))] - coef[powers.index((0, 1))]) / 2

    def displacement(x, y):
        mono = np.array([x**i * y**j for i, j in powers])
        return R * np.array([coef[:n] @ mono + turn * y,
                             coef[n:] @ mono - turn * x])
    return displacement, np.abs(stress).max()


uniform, stress_uniform = free_disc(lambda x, y: dT + 0 * x)
rim_values = []
for angle in np.linspace(0, 2 * np.pi, 13):
    direction = np.array([np.cos(angle), np.sin(angle)])
    moved = uniform(*direction)
    assert np.allclose(moved, u_rim * direction, rtol=0, atol=1e-7 * u_rim)
    rim_values.append(moved @ direction)
assert stress_uniform < 1e-7 * M * alpha * dT

tilted, stress_tilted = free_disc(lambda x, y: dT + gradient * x)
hot_rim, cold_rim = tilted(1.0, 0.0)[0], -tilted(-1.0, 0.0)[0]
assert np.isclose(hot_rim, alpha * R * (dT + gradient / 2), rtol=1e-7)
assert np.isclose(cold_rim, alpha * R * (dT - gradient / 2), rtol=1e-7)
for x, y in [(0.3, 0.7), (-0.5, 0.4), (0.0, 1.0)]:
    expected = alpha * R * np.array([dT * x + gradient * (x*x - y*y) / 2,
                                     dT * y + gradient * x * y])
    assert np.allclose(tilted(x, y), expected, rtol=0, atol=1e-7 * u_rim)
assert stress_tilted < 1e-7 * M * alpha * dT
_, stress_curved = free_disc(lambda x, y: dT + gradient * (x*x + y*y))
assert stress_curved > 0.1 * M * alpha * gradient

# Stepwise heating with a temperature-dependent expansion coefficient
steps, growth = 2000, 0.0
for k in range(steps):
    local_alpha = alpha + slope * (k + 0.5) * dT / steps
    growth += local_alpha * (R + growth) * dT / steps
excess = growth - u_rim
excess_formula = R * (slope * dT**2 / 2 + (alpha * dT)**2 / 2)
assert np.isclose(excess, excess_formula, rtol=1e-3)

# Rigid chuck with friction: thin-rim formula against radial finite elements.
# Both average over the thickness, ignore in-plane elastic anisotropy, keep the
# friction limit uniform and start without in-plane stress or friction. The slip
# width is only about 3*h, so their agreement does not test the averaging: the
# results are rough estimates. Resolving the thickness shortens the slip width
# to about 1.7 mm and leaves the rim displacement at a few tenths of a
# nanometre. Stress left by the clamping itself can change the rim
# displacement by more than a factor of two.
nu, E = Q12 / Q11, (Q11**2 - Q12**2) / Q11
tau = friction * pressure
blocked_stress = M * alpha * dT
slip_width = blocked_stress * h / tau
u_clamped = (1 + nu) * alpha * dT * slip_width / 2
step = 1e-5
count = 1000
r = R - step * np.arange(count, -1, -1)
K, load = np.zeros((count + 1, count + 1)), np.zeros(count + 1)
Q_radial = np.array([[Q11, Q12], [Q12, Q11]])
for k in range(count):
    mid = (r[k] + r[k + 1]) / 2
    B = np.array([[-1 / step, 1 / step], [0.5 / mid, 0.5 / mid]])
    K[k:k+2, k:k+2] += h * mid * step * B.T @ Q_radial @ B
    load[k:k+2] += h * mid * step * B.T @ Q_radial @ np.full(2, alpha * dT)
hold = tau * r * step
hold[-1] /= 2
for first in range(count, 0, -1):
    slip = slice(first, count + 1)
    u_slip = np.linalg.solve(K[slip, slip], load[slip] - hold[slip])
    push = load[first - 1] - K[first - 1, slip] @ u_slip
    if push <= hold[first - 1]:
        break
else:
    raise AssertionError("slip reached the inner end of the mesh")
slip_numeric, clamped_numeric = R - r[first], u_slip[-1]
assert u_slip.min() > -1e-6 * u_slip.max()
assert np.isclose(slip_numeric, slip_width, rtol=0.03)
assert np.isclose(clamped_numeric, u_clamped, rtol=0.03)
assert clamped_numeric < 0.05 * u_rim
assert abs(u_rim / nm - 39) < 0.5

print("INPUTS (material values rough)")
print(f"wafer radius R = {R*1e3:.0f} mm")
print(f"wafer thickness h = {h*1e6:.0f} um")
print(f"temperature change dT = {dT:.2f} K")
print(f"expansion coefficient alpha = {alpha*1e6:.2f} ppm/K")
print(f"assumed uncertainty of alpha = {alpha_error*1e6:.2f} ppm/K")
print(f"slope of alpha = {slope*1e6:.3f} ppm/K^2")
print(f"c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print("FREE WAFER, UNIFORM TEMPERATURE")
print(f"independent invariant expansion tensors = {invariant.shape[1]}")
print(f"scale change alpha*dT = {alpha*dT*1e6:.3f} ppm")
print(f"rim displacement, formula = {u_rim/nm:.2f} nm")
print(f"rim displacement, energy minimum = {np.mean(rim_values)/nm:.2f} nm")
print(f"diameter change = {2*u_rim/nm:.2f} nm")
print(f"rim sensitivity alpha*R = {alpha*R/nm:.0f} nm/K")
print(f"temperature change for 1 nm at rim = {nm/(alpha*R)*1e3:.2f} mK")
print(f"exposure field width = {field_width*1e3:.0f} mm")
print(f"field centre-to-edge displacement = "
      f"{alpha*dT*field_width/2/nm:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"rim shift from uncertainty of alpha = +/-{alpha_error*R*dT/nm:.2f} nm")
print(f"rim shift from slope of alpha = {excess/nm:.4f} nm")
print(f"lateral temperature difference, centre to rim = {gradient:.2f} K")
print(f"outward displacement, warmer rim = {hot_rim/nm:.2f} nm")
print(f"outward displacement, cooler rim = {cold_rim/nm:.2f} nm")
print("RIGID CHUCK WITH FRICTION (thickness-averaged estimate)")
print(f"clamping pressure = {pressure/1e3:.0f} kPa")
print(f"friction coefficient = {friction:.2f} (no unit)")
print(f"friction traction tau = {tau/1e3:.1f} kPa")
print(f"Young modulus E along <100> = {E/1e9:.1f} GPa")
print(f"Poisson ratio nu = {nu:.3f} (no unit)")
print(f"biaxial modulus M = {M/1e9:.1f} GPa")
print(f"blocked thermal stress = {blocked_stress/1e3:.1f} kPa")
print(f"slip width, formula = {slip_width*1e3:.2f} mm")
print(f"slip width, finite elements = {slip_numeric*1e3:.2f} mm")
print(f"clamped rim displacement, formula = {u_clamped/nm:.3f} nm")
print(f"clamped rim displacement, finite elements = "
      f"{clamped_numeric/nm:.3f} nm")
print(f"clamped/free displacement = {100*clamped_numeric/u_rim:.2f} percent")
print("tests ok")
```

It prints:

```
INPUTS (material values rough)
wafer radius R = 150 mm
wafer thickness h = 775 um
temperature change dT = 0.10 K
expansion coefficient alpha = 2.60 ppm/K
assumed uncertainty of alpha = 0.05 ppm/K
slope of alpha = 0.010 ppm/K^2
c11, c12, c44 = 166, 64, 80 GPa
FREE WAFER, UNIFORM TEMPERATURE
independent invariant expansion tensors = 1
scale change alpha*dT = 0.260 ppm
rim displacement, formula = 39.00 nm
rim displacement, energy minimum = 39.00 nm
diameter change = 78.00 nm
rim sensitivity alpha*R = 390 nm/K
temperature change for 1 nm at rim = 2.56 mK
exposure field width = 26 mm
field centre-to-edge displacement = 3.38 nm
NEGLECTED EFFECTS
rim shift from uncertainty of alpha = +/-0.75 nm
rim shift from slope of alpha = 0.0075 nm
lateral temperature difference, centre to rim = 0.02 K
outward displacement, warmer rim = 42.90 nm
outward displacement, cooler rim = 35.10 nm
RIGID CHUCK WITH FRICTION (thickness-averaged estimate)
clamping pressure = 80 kPa
friction coefficient = 0.20 (no unit)
friction traction tau = 16.0 kPa
Young modulus E along <100> = 130.4 GPa
Poisson ratio nu = 0.278 (no unit)
biaxial modulus M = 180.7 GPa
blocked thermal stress = 47.0 kPa
slip width, formula = 2.28 mm
slip width, finite elements = 2.28 mm
clamped rim displacement, formula = 0.378 nm
clamped rim displacement, finite elements = 0.380 nm
clamped/free displacement = 0.98 percent
tests ok
```
